# Why the Si-H Stretch Vibration Lives Long: a numerical check

```python
"""Why the Si-H stretch is long-lived.

Result under test: a stretch quantum of 2100 cm^-1 cannot decay into fewer than
five silicon phonons (band top 520 cm^-1), while one, two or three bends
(640 cm^-1) open routes with four quanta in all; three bends need one phonon.
Decay model: coupling f*z*exp(y/L), z = stretch coordinate, y = motion of H
relative to its Si atom (one bend plus the phonon band), L = coupling length,
f = (H mass)*(stretch frequency)^2*L.  Rates, lifetimes and shares are
first-order golden-rule values; higher orders are large for this coupling and
are left out, so these are not the full lifetimes of the model.
Energies are in eV, lengths in angstrom, masses in atomic mass units.
"""
import itertools
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

CM = sc.h * sc.c * 100 / sc.e                       # eV per cm^-1
HBAR2 = sc.hbar**2 / sc.atomic_mass / sc.e * 1e20   # hbar^2/u in eV angstrom^2
HBAR = sc.hbar / sc.e                               # eV s
KB = sc.k / sc.e                                    # eV/K
M_H, M_D, M_SI = 1.008, 2.014, 28.085
STRETCH, BEND, TOP = 2100 * CM, 640 * CM, 520 * CM
LENGTH = 0.5
BEND_VAR = HBAR2 / (2 * M_H * BEND)


def phonon_strength(w, power=2):
    """Zero-point variance of y per unit phonon energy; density ~ w**power."""
    w = np.asarray(w, dtype=float)
    inside = (w > 0) & (w < TOP)
    x = np.where(inside, w, TOP / 2)
    density = (power + 1) * x**power / TOP**(power + 1)
    relative = x**2 / (BEND**2 - x**2)
    return np.where(inside, HBAR2 / (2 * M_SI * x) * density * relative**2, 0.0)


def channel_weights(stretch=STRETCH, length=LENGTH, temperature=0, power=2):
    """Weights per eV [bends emitted, phonons involved], and their prefactor."""
    n = 1040
    dw = TOP / n
    w = (np.arange(-n, n) + 0.5) * dw               # negative: absorption
    if temperature > 0:
        occupation = 1 / np.expm1(np.abs(w) / (KB * temperature))
        n_bend = 1 / math.expm1(BEND / (KB * temperature))
    else:
        occupation, n_bend = np.zeros_like(w), 0.0
    single = phonon_strength(np.abs(w), power) * (occupation + (w > 0))
    variance = single.sum() * dw
    prefactor = math.exp((BEND_VAR * (2 * n_bend + 1) + variance) / length**2)
    table = np.zeros((5, 6))
    spectrum = single.copy()
    for p in range(1, 6):
        if p > 1:
            spectrum = np.convolve(spectrum, single) * dw
        energy = (np.arange(len(spectrum)) + p / 2) * dw - p * TOP
        for k in range(5):
            value = np.interp(stretch - k * BEND, energy, spectrum, left=0, right=0)
            bends = (BEND_VAR * (1 + n_bend) / length**2)**k / math.factorial(k)
            table[k, p] = prefactor * bends * value / (math.factorial(p) * length**(2 * p))
    return table, prefactor


def decay_rate(weight, stretch=STRETCH, length=LENGTH):
    """Golden-rule rate in 1/s for a summed weight per eV."""
    force = M_H * stretch**2 / HBAR2 * length       # eV/angstrom
    z_squared = HBAR2 / (2 * M_H * stretch)
    return 2 * math.pi / HBAR * force**2 * z_squared * weight


# Test: motion of H relative to Si, and the trapped bend, from a chain with H.
n_si = 200
stiffness = np.zeros((n_si + 1, n_si + 1))
springs = [(i, i + 1, M_SI * TOP**2 / 4) for i in range(n_si - 1)]
springs.append((0, n_si, M_H * BEND**2))
for i, j, k_spring in springs:
    stiffness[i, i] += k_spring
    stiffness[j, j] += k_spring
    stiffness[i, j] -= k_spring
    stiffness[j, i] -= k_spring
root_mass = np.sqrt(np.r_[np.full(n_si, M_SI), M_H])
w_squared, modes = np.linalg.eigh(stiffness / np.outer(root_mass, root_mass))
moves = modes / root_mass[:, None]
gap_motion = moves[n_si] - moves[0]
assert np.allclose(gap_motion * (BEND**2 - w_squared), w_squared * moves[0],
                   rtol=1e-8, atol=1e-12)
assert w_squared[-1] > TOP**2 and w_squared[-2] <= TOP**2 * (1 + 1e-10)
trapped_energy, trapped_share = math.sqrt(w_squared[-1]), modes[n_si, -1]**2
assert trapped_share > 0.8

# Test: oscillator matrix elements of exp(y/L) by quadrature.
nodes, node_weights = np.polynomial.hermite.hermgauss(60)


def excitation_probability(k, lam):
    hermite = np.polynomial.hermite.hermval(nodes, [0] * k + [1])
    norm = math.sqrt(2**k * math.factorial(k) * math.pi)
    return (np.sum(node_weights * hermite * np.exp(math.sqrt(2) * lam * nodes)) / norm)**2


s_bend = BEND_VAR / LENGTH**2
for k in range(5):
    formula = math.exp(s_bend) * s_bend**k / math.factorial(k)
    assert math.isclose(excitation_probability(k, math.sqrt(s_bend)), formula, rel_tol=1e-7)

# Test: three-phonon spectrum of five discrete modes, by listing final states.
lams = [0.2, 0.35, 0.15, 0.3, 0.25]
line = np.r_[0.0, np.square(lams)]                  # mode energies 1, 2, 3, 4, 5
chance = [[excitation_probability(n, lam) for n in range(4)] for lam in lams]
listed = np.zeros(16)
for occ in itertools.product(range(4), repeat=5):
    if sum(occ) == 3:
        total_energy = sum((j + 1) * n for j, n in enumerate(occ))
        listed[total_energy] += math.prod(chance[j][n] for j, n in enumerate(occ))
convolved = np.convolve(np.convolve(line, line), line) / 6 * math.exp(line.sum())
assert np.allclose(listed, convolved, rtol=1e-7, atol=1e-12)

# Test: golden rule, from one level coupled to an evenly spaced quasi-continuum.
width = 10.0
levels = np.arange(-500, 501, dtype=float)
ham = np.diag(np.r_[0.0, levels])
ham[0, 1:] = ham[1:, 0] = math.sqrt(width / (2 * math.pi))
e_val, e_vec = np.linalg.eigh(ham)
survival = abs(np.sum(e_vec[0]**2 * np.exp(-1j * e_val / width)))**2
assert abs(survival - math.exp(-1)) < 0.015         # finite bandwidth error

# Main calculation, and test of the count against the phonon spectra.
table, prefactor = channel_weights()
remainders = [STRETCH - k * BEND for k in range(4)]
counts = [math.ceil(r / TOP) for r in remainders]
first_open = [int(np.flatnonzero(table[k] > 0)[0]) for k in range(4)]
assert counts == first_open == [5, 3, 2, 1]

# Test: phonon convolutions by random sampling (statistical error near 1%).
phonon_var = quad(lambda w: float(phonon_strength(w)), 0, TOP)[0]
fine = np.linspace(0, TOP, 40001)
middle = (fine[1:] + fine[:-1]) / 2
cumulative = np.r_[0.0, np.cumsum(phonon_strength(middle))]
cumulative /= cumulative[-1]
rng = np.random.default_rng(7)
for k, p in [(2, 2), (1, 3), (0, 4), (0, 5)]:
    draws = np.interp(rng.random((400000, p - 1)), cumulative, fine).sum(axis=1)
    sampled = phonon_var**(p - 1) * phonon_strength(remainders[k] - draws).mean()
    sampled *= prefactor * s_bend**k / math.factorial(k)
    sampled /= math.factorial(p) * LENGTH**(2 * p)
    if p == 4:
        assert sampled == 0 and table[0, 4] == 0
    else:
        assert abs(sampled / table[k, p] - 1) < 0.04

total = table.sum()
rate = decay_rate(total)
rate_no_bend = decay_rate(table[0].sum())
assert rate > 1e4 * rate_no_bend
period = 2 * math.pi * HBAR / STRETCH
assert 1 / rate > 1000 * period

# Oxide vibrations, flat band 1000-1100 cm^-1; share = weight on the Si atom.
oxide, oxide_width = 1050 * CM, 100 * CM
s_oxide = HBAR2 / (2 * M_SI * oxide) * (oxide**2 / (oxide**2 - BEND**2))**2 / LENGTH**2
two_oxide = prefactor * s_oxide**2 / (2 * oxide_width)
left_over = STRETCH - BEND - np.linspace(1000, 1100, 201) * CM
mixed = prefactor * s_bend * s_oxide * phonon_strength(left_over).mean() / LENGTH**2
share = (-mixed + math.sqrt(mixed**2 + 4 * two_oxide * total)) / (2 * two_oxide)

# Deuterium: stretch scales with the reduced mass, bend taken likewise.
ratio = math.sqrt(M_H * (M_D + M_SI) / (M_D * (M_H + M_SI)))
assert BEND * ratio < TOP

print(f"stretch quantum: {STRETCH/CM:.0f} cm^-1 = {STRETCH:.4f} eV")
print(f"bend quantum: {BEND/CM:.0f} cm^-1 = {BEND:.4f} eV")
print(f"silicon phonon cap: {TOP/CM:.0f} cm^-1 = {TOP:.4f} eV")
print(f"stretch / phonon cap: {STRETCH/TOP:.3f}")
print(f"shortfall of four phonons: {STRETCH-4*TOP:.4f} eV")
for k in range(4):
    print(f"{k} bends: left {remainders[k]:.4f} eV, phonons {counts[k]}, quanta {k+counts[k]}")
print(f"energy left after three bends: {remainders[3]/CM:.0f} cm^-1")
print(f"bend range for 3 bends + 1 phonon: {(STRETCH-TOP)/3:.4f} to {STRETCH/3:.4f} eV")
print(f"chain model, trapped bend energy: {trapped_energy:.4f} eV")
print(f"chain model, trapped bend share on H: {trapped_share:.3f}")
for w in (remainders[3], remainders[2] / 2, TOP):
    print(f"relative motion y/u at {w:.4f} eV: {w**2/(BEND**2-w**2):.3f}")
print(f"coupling length L: {LENGTH:.2f} angstrom")
print(f"stretch zero-point amplitude: {math.sqrt(HBAR2/(2*M_H*STRETCH)):.4f} angstrom")
print(f"bend zero-point amplitude: {math.sqrt(BEND_VAR):.4f} angstrom")
print(f"phonon zero-point amplitude of y: {math.sqrt(phonon_var):.4f} angstrom")
print(f"factor per bend, b^2/L^2: {s_bend:.4f}")
print(f"factor per phonon, var/L^2: {phonon_var/LENGTH**2:.5f}")
print(f"golden-rule test, survival at one lifetime: {survival:.4f} (1/e = {math.exp(-1):.4f})")
for k, p in [(3, 1), (2, 2), (1, 3)]:
    print(f"share of decay, {k} bends + {p} phonons: {100*table[k, p]/total:.1f} %")
print(f"share of decay, all other included routes: "
      f"{100*(1-(table[3,1]+table[2,2]+table[1,3])/total):.2f} %")
print(f"stretch period: {period*1e15:.2f} fs")
print(f"first-order lifetime at 0 K: {1e9/rate:.3g} ns = {1/(rate*period):.3g} periods")
print(f"first-order lifetime with bends forbidden: {1e3/rate_no_bend:.3g} ms")
print(f"first-order speed-up due to bends: {rate/rate_no_bend:.2e}")
for length in (0.4, 0.6):
    other = decay_rate(channel_weights(length=length)[0].sum(), length=length)
    print(f"first-order lifetime for L = {length:.1f} angstrom: {1e9/other:.3g} ns")
flat = channel_weights(power=0)[0]
print(f"first-order lifetime, flat phonon density: {1e9/decay_rate(flat.sum()):.3g} ns")
for k, p in [(3, 1), (2, 2), (1, 3)]:
    print(f"flat density, share of {k} bends + {p} phonons: {100*flat[k, p]/flat.sum():.1f} %")
for temperature in (300, 400):
    warm = channel_weights(temperature=temperature)[0]
    print(f"first-order lifetime at {temperature} K: {1e9/decay_rate(warm.sum()):.3g} ns")
    print(f"  share of 4 bends with phonon absorption: {100*warm[4].sum()/warm.sum():.1f} %")
low = channel_weights(stretch=2050 * CM)[0]
print(f"stretch lowered to {2050*CM:.4f} eV: phonon-only share {low[0].sum()/low.sum():.2e}")
print(f"oxide phonon energy (rough): {oxide:.4f} eV, needed: {STRETCH/oxide:.2f}")
print(f"share on Si of the upper oxide band alone that doubles the first-order rate: {100*share:.2f} %")
print(f"Si-D stretch: {STRETCH*ratio:.4f} eV, phonons needed {math.ceil(STRETCH*ratio/TOP)}")
print(f"Si-D bend: {BEND*ratio:.4f} eV, phonons needed {math.ceil(BEND*ratio/TOP)}")
print("done: every assertion held")
```

Running it gives:

```
stretch quantum: 2100 cm^-1 = 0.2604 eV
bend quantum: 640 cm^-1 = 0.0793 eV
silicon phonon cap: 520 cm^-1 = 0.0645 eV
stretch / phonon cap: 4.038
shortfall of four phonons: 0.0025 eV
0 bends: left 0.2604 eV, phonons 5, quanta 5
1 bends: left 0.1810 eV, phonons 3, quanta 4
2 bends: left 0.1017 eV, phonons 2, quanta 4
3 bends: left 0.0223 eV, phonons 1, quanta 4
energy left after three bends: 180 cm^-1
bend range for 3 bends + 1 phonon: 0.0653 to 0.0868 eV
chain model, trapped bend energy: 0.0811 eV
chain model, trapped bend share on H: 0.944
relative motion y/u at 0.0223 eV: 0.086
relative motion y/u at 0.0508 eV: 0.696
relative motion y/u at 0.0645 eV: 1.943
coupling length L: 0.50 angstrom
stretch zero-point amplitude: 0.0892 angstrom
bend zero-point amplitude: 0.1617 angstrom
phonon zero-point amplitude of y: 0.0341 angstrom
factor per bend, b^2/L^2: 0.1045
factor per phonon, var/L^2: 0.00466
golden-rule test, survival at one lifetime: 0.3702 (1/e = 0.3679)
share of decay, 3 bends + 1 phonons: 14.7 %
share of decay, 2 bends + 2 phonons: 74.5 %
share of decay, 1 bends + 3 phonons: 10.8 %
share of decay, all other included routes: 0.00 %
stretch period: 15.88 fs
first-order lifetime at 0 K: 0.249 ns = 1.57e+04 periods
first-order lifetime with bends forbidden: 3.29 ms
first-order speed-up due to bends: 1.32e+07
first-order lifetime for L = 0.4 angstrom: 0.0614 ns
first-order lifetime for L = 0.6 angstrom: 0.769 ns
first-order lifetime, flat phonon density: 0.389 ns
flat density, share of 3 bends + 1 phonons: 63.9 %
flat density, share of 2 bends + 2 phonons: 35.2 %
flat density, share of 1 bends + 3 phonons: 0.9 %
first-order lifetime at 300 K: 0.136 ns
  share of 4 bends with phonon absorption: 12.6 %
first-order lifetime at 400 K: 0.0875 ns
  share of 4 bends with phonon absorption: 19.8 %
stretch lowered to 0.2542 eV: phonon-only share 2.35e-04
oxide phonon energy (rough): 0.1302 eV, needed: 2.00
share on Si of the upper oxide band alone that doubles the first-order rate: 0.99 %
Si-D stretch: 0.1874 eV, phonons needed 3
Si-D bend: 0.0571 eV, phonons needed 1
done: every assertion held
```
